# Time lag of a two-layer barrier and its independence of layer order: a program that tests the result

```python
# Result under test: the permeation time lag of a two-layer barrier is
#   lag = [t1*(r1/6 + r2/2) + t2*(r2/6 + r1/2)] / (r1 + r2),
#   t = l^2/D,  r = l/(D*K),
# and it does not change when the layers swap order.
# l: thickness (nm), D: diffusivity (nm^2/s), K: sorption constant (nm^-3),
# concentration = K * activity; activity is 1 at the entry and 0 at the exit.
# N, b: density (nm^-3) and binding constant of optional immobile traps.
# The stack is empty at time zero. Material values are illustrative.
from collections import namedtuple
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal

Layer = namedtuple("Layer", "l D K N b", defaults=(0.0, 0.0))


def resistance(layer):
    return layer.l / (layer.D * layer.K)


def closed_lag(first, second):
    r1, r2 = resistance(first), resistance(second)
    t1, t2 = first.l**2 / first.D, second.l**2 / second.D
    return (t1 * (r1 / 6 + r2 / 2) + t2 * (r2 / 6 + r1 / 2)) / (r1 + r2)


def steady_integrals(stack):
    """Outlet lag, inlet advance and stored amount from the steady profile."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    y, w = (nodes + 1) / 2, weights / 2
    total = sum(resistance(p) for p in stack)
    before, lag, advance, stored = 0.0, 0.0, 0.0, 0.0
    for p in stack:
        h = (before + resistance(p) * y) / total
        a = 1 - h
        c = p.K * a + p.N * p.b * a / (1 + p.b * a)
        lag += total * p.l * np.sum(w * c * h)
        advance += total * p.l * np.sum(w * c * (1 - h))
        stored += p.l * np.sum(w * c)
        before += resistance(p)
    return lag, advance, stored


def make_cells(stack, counts):
    """Cell capacities and the conductances between neighbouring centres."""
    cap = np.concatenate([np.full(n, p.K * p.l / n)
                          for p, n in zip(stack, counts)])
    res = np.concatenate([np.full(n, resistance(p) / n)
                          for p, n in zip(stack, counts)])
    link = np.concatenate([[res[0] / 2], (res[:-1] + res[1:]) / 2,
                           [res[-1] / 2]])
    return cap, 1 / link


class Transient:
    """Time-dependent linear permeation, solved by diagonalization."""

    def __init__(self, stack, counts):
        self.cap, self.g = make_cells(stack, counts)
        g, cap = self.g, self.cap
        diagonal = (g[:-1] + g[1:]) / cap
        off = -g[1:-1] / np.sqrt(cap[:-1] * cap[1:])
        self.rate, self.vec = eigh_tridiagonal(diagonal, off)
        self.drive = self.vec[0] * g[0] / np.sqrt(cap[0])

    def activity(self, t):
        amp = self.drive * (-np.expm1(-self.rate * t)) / self.rate
        return self.vec @ amp / np.sqrt(self.cap)

    def flux_out(self, t):
        return self.g[-1] * self.activity(t)[-1]

    def amounts(self, t):
        grown = t + np.expm1(-self.rate * t) / self.rate
        area = self.vec @ (self.drive * grown / self.rate)
        area = area / np.sqrt(self.cap)
        return self.g[0] * (t - area[0]), self.g[-1] * area[-1]

    def late_line(self):
        """Slope, outlet lag and inlet advance of the late straight lines."""
        t1, t2 = 40 / self.rate[0], 80 / self.rate[0]
        (in1, out1), (in2, out2) = self.amounts(t1), self.amounts(t2)
        slope = (out2 - out1) / (t2 - t1)
        slope_in = (in2 - in1) / (t2 - t1)
        return slope, t1 - out1 / slope, in1 / slope_in - t1


def trap_lag_by_time_integration(stack, n=40, t_end=80000.0):
    """Outlet lag with immobile saturable traps in local equilibrium."""
    cap, g = make_cells(stack, [n] * len(stack))
    width = np.concatenate([np.full(n, p.l / n) for p in stack])
    N = np.concatenate([np.full(n, p.N) for p in stack])
    b = np.concatenate([np.full(n, p.b) for p in stack])

    def change(t, state):
        a = state[:-1]
        flux = g * (np.concatenate([[1.0], a]) - np.concatenate([a, [0.0]]))
        capacity = cap + width * N * b / (1 + b * a)**2
        return np.append((flux[:-1] - flux[1:]) / capacity, flux[-1])

    run = solve_ivp(change, (0, t_end), np.zeros(len(cap) + 1),
                    method="BDF", rtol=1e-7, atol=1e-10)
    assert run.success
    final_flux = g[-1] * run.y[-2, -1]
    return t_end - run.y[-1, -1] / final_flux


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * abs(y)


# Symbolic test: low-frequency expansion of the product of layer matrices.
z = sp.symbols("z", positive=True)          # z^2 is the Laplace variable
L1, D1, K1, L2, D2, K2 = sp.symbols("L1 D1 K1 L2 D2 K2", positive=True)


def layer_matrix(l, D, K):
    q = z / sp.sqrt(D)
    return sp.Matrix([[sp.cosh(q * l), sp.sinh(q * l) / (D * K * q)],
                      [D * K * q * sp.sinh(q * l), sp.cosh(q * l)]])


m1, m2 = layer_matrix(L1, D1, K1), layer_matrix(L2, D2, K2)
forward, backward = m1 * m2, m2 * m1
assert sp.expand(forward[0, 1] - backward[0, 1]) == 0
assert sp.expand(forward[0, 0] - backward[0, 0]) != 0
series = sp.expand(sp.series(forward[0, 1], z, 0, 4).removeO())
symbolic_lag = series.coeff(z, 2) / series.coeff(z, 0)
formula = closed_lag(Layer(L1, D1, K1), Layer(L2, D2, K2))
assert sp.simplify(symbolic_lag - formula) == 0

# Worked example: cobalt liner and tantalum nitride barrier against copper.
T_anneal, T_use, E_act = 673.0, 378.0, 1.2
liner = Layer(2.0, 4e-3, 0.5)
barrier = Layer(3.0, 1e-3, 0.1)
orders = {"liner first": [liner, barrier], "barrier first": [barrier, liner]}
lag = closed_lag(liner, barrier)
R = resistance(liner) + resistance(barrier)

print("INPUTS (rough), LB = liner at entry, BL = barrier at entry")
for name, p in (("liner", liner), ("barrier", barrier)):
    print(f"{name}: l={p.l} nm, D={p.D:.1e} nm^2/s, K={p.K} nm^-3")
    print(f"{name}: r={resistance(p):.0f} nm^2 s, l^2/D={p.l**2/p.D:.0f} s")
print(f"anneal temperature {T_anneal:.0f} K, entry activity 1")
print(f"closed-form lag {lag:.1f} s = {lag/3600:.3f} h")
print(f"steady flux {1/R:.3e} atoms/(nm^2 s)")

runs, measured = {}, {}
for name, stack in orders.items():
    tag = "LB" if name == "liner first" else "BL"
    run = Transient(stack, [120, 120])
    slope, out_lag, advance = run.late_line()
    lag_int, advance_int, stored_int = steady_integrals(stack)
    steady = run.activity(80 / run.rate[0])
    stored = np.sum(run.cap * steady)
    assert close(slope, 1 / R, 1e-8)
    assert close(out_lag, lag, 1e-4) and close(lag_int, lag, 1e-10)
    assert close(advance, advance_int, 1e-4)
    assert close(stored, stored_int, 1e-6)
    assert close(slope * (out_lag + advance), stored, 1e-6)
    a_joint = resistance(stack[1]) / R
    # Activity at the joint from the last simulated cell before it.
    half = resistance(stack[0]) / 240
    assert close(steady[119] - half * slope, a_joint, 1e-6)
    print(f"{tag}: lag from transient {out_lag:.1f} s")
    print(f"{tag}: activity at joint {a_joint:.4f}")
    c_up, c_down = stack[0].K * a_joint, stack[1].K * a_joint
    print(f"{tag}: conc. at joint {c_up:.4f} | {c_down:.4f} nm^-3")
    print(f"{tag}: stored copper {stored:.4f} atoms/nm^2")
    print(f"{tag}: inlet advance {advance:.0f} s")
    runs[tag], measured[tag] = run, (out_lag, stored)

assert close(measured["LB"][0], measured["BL"][0], 1e-7)
assert measured["LB"][1] > 2 * measured["BL"][1]
print(f"stored-amount ratio LB/BL {measured['LB'][1]/measured['BL'][1]:.2f}")

coarse = Transient([liner, barrier], [60, 60]).late_line()[1]
print(f"mesh shift of lag, 60 to 120 cells per layer: "
      f"{measured['LB'][0]-coarse:.3f} s")

# The outflow at four times, against numerical Laplace inversion.


def laplace_flux(s):
    q1, q2 = mp.sqrt(s / liner.D), mp.sqrt(s / barrier.D)
    x1, x2 = q1 * liner.l, q2 * barrier.l
    B = (mp.cosh(x1) * mp.sinh(x2) / (barrier.D * barrier.K * q2)
         + mp.sinh(x1) * mp.cosh(x2) / (liner.D * liner.K * q1))
    return 1 / (s * B)


for multiple in (0.25, 0.5, 1.0, 2.0):
    t = multiple * lag
    f_lb, f_bl = (R * runs[k].flux_out(t) for k in ("LB", "BL"))
    exact = R * float(mp.invertlaplace(laplace_flux, t, method="talbot"))
    assert abs(f_lb - f_bl) < 1e-8 and abs(f_lb - exact) < 1e-3
    print(f"outflow/steady at {multiple} lag: LB {f_lb:.4f}, BL {f_bl:.4f}")

# Equal layers must reduce to the single-slab lag.
slab = Transient([barrier], [240]).late_line()[1]
half_layer = barrier._replace(l=barrier.l / 2)
assert close(slab, closed_lag(half_layer, half_layer), 1e-4)
print(f"barrier alone: lag {closed_lag(half_layer, half_layer):.1f} s")

# Three layers: reversal keeps the lag, another reordering does not.
third = Layer(2.0, 5e-4, 0.3)
triples = {"L-B-X": [liner, barrier, third], "X-B-L": [third, barrier, liner],
           "B-L-X": [barrier, liner, third]}
print(f"third layer X: l={third.l} nm, D={third.D:.1e} nm^2/s, "
      f"K={third.K} nm^-3")
triple_lag = {}
for name, stack in triples.items():
    triple_lag[name] = Transient(stack, [120] * 3).late_line()[1]
    assert close(triple_lag[name], steady_integrals(stack)[0], 1e-4)
    print(f"three layers {name}: lag {triple_lag[name]:.0f} s")
assert close(triple_lag["L-B-X"], triple_lag["X-B-L"], 1e-7)
assert abs(triple_lag["L-B-X"] / triple_lag["B-L-X"] - 1) > 0.01

print("NEGLECTED EFFECTS, sized with rough inputs")
# A contact resistance is a very thin film with negligible storage.
share = 0.05
film = Layer(1e-3, 1e-3 / (0.1 * share * R), 0.1)
contact_lag = {}
for place in ("joint", "exit"):
    for tag, pair in (("LB", [liner, barrier]), ("BL", [barrier, liner])):
        if place == "joint":
            stack, counts = [pair[0], film, pair[1]], [120, 4, 120]
        else:
            stack, counts = pair + [film], [120, 120, 4]
        value = Transient(stack, counts).late_line()[1]
        assert close(value, steady_integrals(stack)[0], 2e-4)
        contact_lag[place, tag] = value
    print(f"{100*share:.0f}% of R added at {place}: lag LB "
          f"{contact_lag[place, 'LB']:.0f} s, BL "
          f"{contact_lag[place, 'BL']:.0f} s")
assert close(contact_lag["joint", "LB"], contact_lag["joint", "BL"], 1e-6)
assert abs(contact_lag["exit", "LB"] / contact_lag["exit", "BL"] - 1) > 0.01

trapping = liner._replace(N=0.05, b=20.0)
trap_lag = {}
for tag, stack in (("LB", [trapping, barrier]), ("BL", [barrier, trapping])):
    trap_lag[tag] = steady_integrals(stack)[0]
    assert close(trap_lag_by_time_integration(stack), trap_lag[tag], 3e-3)
assert abs(trap_lag["BL"] / trap_lag["LB"] - 1) > 0.05
print(f"liner traps: density {trapping.N} nm^-3, binding b={trapping.b:.0f}")
print(f"with traps: lag LB {trap_lag['LB']:.0f} s, BL {trap_lag['BL']:.0f} s")

spacing = 0.25
planes = [round(p.l / spacing) for p in (liner, barrier)]
atomic = Transient([liner, barrier], planes).late_line()[1]
print(f"atomic planes {spacing} nm apart, outermost half a spacing inside the faces: lag change "
      f"{100*(atomic/lag-1):.2f} %")
thin = closed_lag(liner, barrier._replace(l=0.9 * barrier.l))
print(f"barrier 10% thinner: lag {thin:.0f} s")

k_eV = constants.k / constants.e


def lag_at(T):
    factor = np.exp(-E_act / k_eV * (1 / T - 1 / T_anneal))
    return closed_lag(liner._replace(D=liner.D * factor),
                      barrier._replace(D=barrier.D * factor))


print(f"activation energy {E_act} eV (both layers, K held fixed)")
print(f"10 K hotter: lag change {100*(lag_at(T_anneal+10)/lag-1):.1f} %")
print(f"lag at use temperature {T_use:.0f} K: "
      f"{lag_at(T_use)/constants.year:.0f} years")

charge, resistivity, current = 10.0, 200.0, 1.0   # e, microohm cm, MA/cm^2
field = resistivity * 1e-8 * current * 1e10       # V/m
drift = charge * field * barrier.l * 1e-9 / (k_eV * T_anneal)
print(f"electromigration inputs: Z*={charge:.0f}, {resistivity:.0f} uohm cm, "
      f"{current:.0f} MA/cm^2")
print(f"drift energy across barrier / kT: {drift:.4f}")
sites = 90.0
print(f"liner site filling at entry if copper is spread evenly ({sites:.0f} sites/nm^3): "
      f"{100*liner.K/sites:.2f} %")

print("done: every assertion held")
```

Printed output:

```
INPUTS (rough), LB = liner at entry, BL = barrier at entry
liner: l=2.0 nm, D=4.0e-03 nm^2/s, K=0.5 nm^-3
liner: r=1000 nm^2 s, l^2/D=1000 s
barrier: l=3.0 nm, D=1.0e-03 nm^2/s, K=0.1 nm^-3
barrier: r=30000 nm^2 s, l^2/D=9000 s
anneal temperature 673 K, entry activity 1
closed-form lag 2086.0 s = 0.579 h
steady flux 3.226e-05 atoms/(nm^2 s)
LB: lag from transient 2086.1 s
LB: activity at joint 0.9677
LB: conc. at joint 0.4839 | 0.0968 nm^-3
LB: stored copper 1.1290 atoms/nm^2
LB: inlet advance 32914 s
BL: lag from transient 2086.1 s
BL: activity at joint 0.0323
BL: conc. at joint 0.0032 | 0.0161 nm^-3
BL: stored copper 0.1710 atoms/nm^2
BL: inlet advance 3214 s
stored-amount ratio LB/BL 6.60
mesh shift of lag, 60 to 120 cells per layer: -0.152 s
outflow/steady at 0.25 lag: LB 0.0041, BL 0.0041
outflow/steady at 0.5 lag: LB 0.1336, BL 0.1336
outflow/steady at 1.0 lag: LB 0.6004, BL 0.6004
outflow/steady at 2.0 lag: LB 0.9462, BL 0.9462
barrier alone: lag 1500.0 s
third layer X: l=2.0 nm, D=5.0e-04 nm^2/s, K=0.3 nm^-3
three layers L-B-X: lag 6251 s
three layers X-B-L: lag 6251 s
three layers B-L-X: lag 15183 s
NEGLECTED EFFECTS, sized with rough inputs
5% of R added at joint: lag LB 2225 s, BL 2225 s
5% of R added at exit: lag LB 2239 s, BL 3653 s
liner traps: density 0.05 nm^-3, binding b=20
with traps: lag LB 2134 s, BL 2779 s
atomic planes 0.25 nm apart, outermost half a spacing inside the faces: lag change 0.24 %
barrier 10% thinner: lag 1790 s
activation energy 1.2 eV (both layers, K held fixed)
10 K hotter: lag change -26.1 %
lag at use temperature 378 K: 682 years
electromigration inputs: Z*=10, 200 uohm cm, 1 MA/cm^2
drift energy across barrier / kT: 0.0103
liner site filling at entry if copper is spread evenly (90 sites/nm^3): 0.56 %
done: every assertion held
```
